# Relativistic 1s hyperfine enhancement for a point nucleus, derived twice

## A slow electron first

Consider the 1s electron of a light one-electron ion with nuclear charge $Z$. Hartree atomic units are used, with $c=1/\alpha\approx137.036$, $\mu_0/4\pi=1/c^2$ and electron charge $-1$. The nucleus is fixed and carries a point magnetic dipole $\boldsymbol\mu$.

In Dirac's theory the magnetic coupling connects the large radial function $P$ with the small one $Q$. The next section shows that the 1s hyperfine energy is proportional to

$$J=\int_0^\infty \frac{PQ}{r^2}\,dr .$$

For a slow electron, $P=rR$ with $R=2Z^{3/2}e^{-Zr}$, and the small function is $Q=rR'/(2c)$. The integrand is then a total derivative:

$$J_0=\frac1{2c}\int_0^\infty RR'\,dr=\frac1{4c}\Big[R^2\Big]_0^\infty=-\frac{R(0)^2}{4c}=-\frac{Z^3}{c}. \tag{1}$$

The result depends on the density at the nucleus, as the Fermi contact interaction requires. The integrand itself is not concentrated there: $RR'=-ZR^2\propto e^{-2Zr}$ extends over the whole orbital.

For a fast electron, $P$ and $Q$ change shape near the nucleus, where the factor $1/r^2$ weighs them heavily. With

$$x=\frac Zc,\qquad \gamma=\sqrt{1-x^2},$$

the result to be derived is

$$F\equiv\frac{J}{J_0}=\frac{1}{\gamma(2\gamma-1)},\qquad 0<x<\frac{\sqrt3}{2}. \tag{2}$$

## The coupling and the radial equations

The dipole has the vector potential $\mathbf A=\boldsymbol\mu\times\mathbf r/(c^2r^3)$. For charge $-1$ the Dirac kinetic term is $c\,\boldsymbol\alpha\cdot(\mathbf p+\mathbf A)$, so the perturbation is

$$H'=c\,\boldsymbol\alpha\cdot\mathbf A=\frac1c\,\boldsymbol\mu\cdot\frac{\mathbf r\times\boldsymbol\alpha}{r^3}.$$

Let $\mathbf n=\mathbf r/r$, $\sigma_n=\boldsymbol\sigma\cdot\mathbf n$, and let $\chi$ be a constant two-component spinor. The 1s function has upper and lower parts

$$u=\frac{P}{\sqrt{4\pi}\,r}\chi,\qquad l=-\frac{iQ}{\sqrt{4\pi}\,r}\sigma_n\chi,\qquad \int_0^\infty(P^2+Q^2)\,dr=1 .$$

Since $\boldsymbol\alpha$ connects upper and lower parts, the angular operator between $\chi^\dagger$ and $\chi$, multiplying $PQ$, is

$$-i(\mathbf n\times\boldsymbol\sigma)\sigma_n+i\sigma_n(\mathbf n\times\boldsymbol\sigma).$$

The Pauli product rule gives $\boldsymbol\sigma\sigma_n=\mathbf n+i\,\mathbf n\times\boldsymbol\sigma$. Taking the cross product with $\mathbf n$ from the left,

$$(\mathbf n\times\boldsymbol\sigma)\sigma_n=i\,\mathbf n\times(\mathbf n\times\boldsymbol\sigma)=i(\mathbf n\sigma_n-\boldsymbol\sigma).$$

The Hermitian conjugate is $\sigma_n(\mathbf n\times\boldsymbol\sigma)=-i(\mathbf n\sigma_n-\boldsymbol\sigma)$. The two terms therefore add to $2(\mathbf n\sigma_n-\boldsymbol\sigma)$. The average of $n_in_j$ over the sphere is $\delta_{ij}/3$, which leaves $2(\tfrac13-1)\boldsymbol\sigma=-\tfrac43\boldsymbol\sigma$. To first order in $\boldsymbol\mu$,

$$H_{\rm eff}=-\frac{4}{3c}\,J\,\boldsymbol\mu\cdot\boldsymbol\sigma. \tag{3}$$

Here $\boldsymbol\sigma$ acts on $\chi$, so $\mathbf S=\boldsymbol\sigma/2$ is the total electronic angular momentum of the level. Inserting $J_0$ gives $(8\pi/3c^2)(Z^3/\pi)\,\boldsymbol\mu\cdot\mathbf S$, the Fermi contact coupling for the density $Z^3/\pi$.

For the radial equations, let $V=-Z/r$ and let $E$ exclude the rest energy. The Dirac equation is

$$Vu+c\,\boldsymbol\sigma\cdot\mathbf p\,l=Eu,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,u+(V-2c^2)l=El .$$

For radial functions $f$ and $g$,

$$\boldsymbol\sigma\cdot\mathbf p\,f\chi=-i\sigma_nf'\chi,\qquad \boldsymbol\sigma\cdot\mathbf p\,g\sigma_n\chi=-i\Big(g'+\frac{2g}{r}\Big)\chi .$$

The second holds because $g\mathbf n$ has divergence $g'+2g/r$ and no curl. With $f=P/r$ and $g=Q/r$,

$$c\Big(P'-\frac Pr\Big)=(E-V+2c^2)Q,\qquad -c\Big(Q'+\frac Qr\Big)=(E-V)P. \tag{4}$$

When $|E-V|\ll2c^2$, the first equation gives $Q=(P'-P/r)/(2c)=rR'/(2c)$, the form used in (1). It fails within a distance of order $Z/c^2$ from the nucleus. For $x\ll1$ this region is a fraction of order $x^2$ of the orbital radius $1/Z$ and drops out in the limit.

## First derivation: the wave function

Try a nodeless solution $P=Nr^\gamma e^{-\lambda r}$, $Q=-\eta P$, with $\gamma$ at first unknown. Dividing (4) by $P$ gives

$$c\Big(\frac{\gamma-1}{r}-\lambda\Big)=-\eta\Big(E+2c^2+\frac Zr\Big),\qquad c\eta\Big(\frac{\gamma+1}{r}-\lambda\Big)=E+\frac Zr .$$

The $1/r$ terms require $1-\gamma=x\eta$ and $\eta(1+\gamma)=x$. Their combination is $(1-\gamma)(1+\gamma)=x^2$, hence

$$\gamma=\sqrt{1-x^2},\qquad \eta=\frac{x}{1+\gamma},\qquad \eta^2=\frac{1-\gamma}{1+\gamma}.$$

The positive root connects to the regular orbital at small $x$. The constant terms require $c\lambda=\eta(E+2c^2)$ and $E=-c\eta\lambda$. Eliminating $E$ gives $\lambda(1+\eta^2)=2c\eta$. Since $1+\eta^2=2/(1+\gamma)$,

$$\lambda=c\eta(1+\gamma)=cx=Z,\qquad E=-cZ\eta=-\frac{c^2x^2}{1+\gamma}=c^2(\gamma-1). \tag{5}$$

The integrals needed are of the type $\int_0^\infty r^{p-1}e^{-2Zr}dr=\Gamma(p)/(2Z)^p$, which requires $p>0$. Normalization has $p=2\gamma+1$:

$$N^2(1+\eta^2)\frac{\Gamma(2\gamma+1)}{(2Z)^{2\gamma+1}}=1 .$$

The hyperfine integral has $PQ/r^2=-\eta N^2r^{2\gamma-2}e^{-2Zr}$, so $p=2\gamma-1$. For $\gamma>\tfrac12$,

$$J=-\eta N^2\frac{\Gamma(2\gamma-1)}{(2Z)^{2\gamma-1}}
=-\frac{\eta}{1+\eta^2}\,(2Z)^2\,\frac{\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)} .$$

Here $\eta/(1+\eta^2)=x/2$, and $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$. Therefore

$$J=-\frac x2\,\frac{4Z^2}{2\gamma(2\gamma-1)}=-\frac{Z^3}{c}\,\frac1{\gamma(2\gamma-1)} . \tag{6}$$

Division by $J_0=-Z^3/c$ gives (2).

### Weak fields

With $\gamma=1-x^2/2-x^4/8+\dots$,

$$\gamma(2\gamma-1)=2(1-x^2)-\gamma=1-\tfrac32x^2+\tfrac18x^4+\dots$$

The inverse has the $x^4$ coefficient $\tfrac94-\tfrac18$, so

$$F=1+\tfrac32x^2+\tfrac{17}{8}x^4+\dots$$

### The divergence

Near the nucleus the integrand of $J$ behaves as $r^{2\gamma-2}$. It is integrable if $2\gamma-1>0$, that is, if $\sqrt{1-x^2}>\tfrac12$, or

$$x<x_c=\frac{\sqrt3}{2}.$$

This corresponds to $Z\approx118.68$. To find the rate of divergence, use $\gamma^2-\tfrac14=\tfrac34-x^2$:

$$\gamma-\frac12=\frac{(x_c-x)(x_c+x)}{\gamma+\frac12}\simeq\sqrt3\,(x_c-x).$$

Since $F=1/[2\gamma(\gamma-\tfrac12)]$ and $2\gamma\to1$,

$$F\simeq\frac{1}{\sqrt3\,(x_c-x)}\qquad(x\to x_c^-). \tag{7}$$

For $x_c\le x<1$ the function $r^\gamma e^{-Zr}$ remains normalizable and its energy (5) remains real, but $-J$ is $+\infty$. Formula (2) would give a negative number above $x_c$; that number is not the value of the integral. Above $x_c$ the second solution at the origin, $r^{-\gamma}$, is also normalizable, so normalizability alone no longer fixes the state. The solution $r^\gamma$ is the one reached as the small-radius limit of the charged shell treated in the last section.

### Numbers for point nuclei

For $Z=80$, $x=0.58379$ and $\gamma=0.81191$. Thus $2\gamma-1=0.6238$ and

$$F=\frac1{0.81191\times0.6238}=1.974 .$$

The following values show the approach to the threshold. The last column is the share of $J$ that comes from $r<0.01/Z$.

| $Z$ | $\gamma$ | $F$ | share |
|---:|---:|---:|---:|
| 1 | 0.99997 | 1.0001 | 0.0198 |
| 40 | 0.95645 | 1.145 | 0.0288 |
| 80 | 0.81191 | 1.974 | 0.0965 |
| 100 | 0.68373 | 3.980 | 0.2656 |
| 118 | 0.50846 | 116.3 | 0.9446 |

At $Z=1$ the integral is spread over the orbital, as in the opening example. At $Z=118$ almost all of it comes from the innermost hundredth of the orbital radius.

For an absolute coupling, write $\boldsymbol\mu=g_N\mathbf I/(2m_p)$, with $m_p$ the proton mass in electron masses. Equation (3) becomes $A\,\mathbf I\cdot\mathbf S$ with

$$A=\frac{4g_NZ^3}{3m_pc^2}\,F .$$

For hydrogen, $g_N=5.585695$ and $m_p=1836.1527$ give $A/h=1421.16$ MHz without the factor $F$ and $1421.27$ MHz with it. Nuclear recoil, left out here, matters more: the contact density scales as the cube of the reduced mass, which lowers $A$ by about $3/m_p=0.16\%$. Radiative corrections and nuclear structure are also omitted; the anomalous magnetic moment of the electron alone raises $A$ by about $\alpha/2\pi=0.12\%$ and so offsets much of the recoil shift. For a model ion with $Z=80$ and $g_N=1$, the coupling rises from 130.3 to $130.3\times1.974\approx257.2$ THz.

## Second derivation: moments and the energy

The same $J$ follows without evaluating any integral over the wave function. The inputs are the radial equations, the energy as a function of $Z$, and the exponent $\gamma$ at the origin.

Let $W=E+c^2=c^2\gamma$ be the energy including the rest energy. Equations (4) read

$$P'=\frac Pr+\frac1c\Big(W+c^2+\frac Zr\Big)Q,\qquad
Q'=-\frac Qr-\frac1c\Big(W-c^2+\frac Zr\Big)P .$$

Multiplying them by $P$ or $Q$ and combining gives

$$\begin{aligned}
(P^2+Q^2)'&=\frac2r(P^2-Q^2)+4c\,PQ,\\
(P^2-Q^2)'&=\frac2r(P^2+Q^2)+\frac4c\Big(W+\frac Zr\Big)PQ,\\
(PQ)'&=c(P^2+Q^2)-\frac1c\Big(W+\frac Zr\Big)(P^2-Q^2).
\end{aligned}$$

Define the moments

$$U_s=\int r^s(P^2+Q^2)dr,\quad D_s=\int r^s(P^2-Q^2)dr,\quad M_s=\int r^sPQ\,dr .$$

Multiply the three identities by $r^s$ and integrate by parts. The boundary term at the origin behaves as $r^{2\gamma+s}$ and vanishes if $2\gamma+s>0$. Then

$$\begin{aligned}
-sU_{s-1}&=2D_{s-1}+4cM_s, &(8a)\\
-sD_{s-1}&=2U_{s-1}+\tfrac4c(WM_s+ZM_{s-1}), &(8b)\\
-sM_{s-1}&=cU_s-\tfrac1c(WD_s+ZD_{s-1}). &(8c)
\end{aligned}$$

The target is $J=M_{-2}$, which appears at $s=-1$. The moments with index $-1$ are needed first.

**Step 1: $D_0$ and $D_{-1}$.** Normalization is $U_0=1$. Equation (8a) at $s=1$ gives $4cM_1=-1-2D_0$. At $s=0$, (8c) gives $ZD_{-1}=c^2-WD_0$, and (8a) gives $M_0=-D_{-1}/(2c)$. Together these give

$$\frac{4Z}{c}M_0=-\frac{2Z}{c^2}D_{-1}=-2+\frac{2W}{c^2}D_0 .$$

Now insert $M_1$ and $M_0$ in (8b) at $s=1$:

$$-D_0=2-\frac{W}{c^2}(1+2D_0)-2+\frac{2W}{c^2}D_0=-\frac W{c^2}.$$

Thus $D_0=W/c^2=\gamma$, and

$$D_{-1}=\frac{c^2(1-\gamma^2)}Z=\frac{c^2x^2}{Z}=Z,\qquad M_0=-\frac{Z}{2c}=-\frac x2 .$$

**Step 2: $U_{-1}$ and $M_{-1}$.** The Hellmann–Feynman theorem gives $dW/dZ=-U_{-1}$, because $Z$ enters the Hamiltonian through $-Z/r$. With $W=c\sqrt{c^2-Z^2}$,

$$U_{-1}=\frac{cZ}{\sqrt{c^2-Z^2}}=\frac Z\gamma .$$

Equation (8b) at $s=0$ is $0=2U_{-1}+4(\gamma cM_0+xM_{-1})$. Since $\gamma cM_0=-\gamma Z/2$,

$$M_{-1}=\frac{\gamma Z-U_{-1}}{2x}=-\frac{Z(1-\gamma^2)}{2x\gamma}=-\frac{xZ}{2\gamma}.$$

**Step 3: the hyperfine moment.** Set $s=-1$, which requires $2\gamma-1>0$. With $4cM_{-1}=-2Z^2/\gamma$, equations (8a) and (8b) become

$$U_{-2}=2D_{-2}-\frac{2Z^2}{\gamma},\qquad
D_{-2}=2U_{-2}-2Z^2+4xJ .$$

Equation (8c) becomes

$$J=cU_{-1}-\gamma cD_{-1}-xD_{-2}=\frac{cZ(1-\gamma^2)}\gamma-xD_{-2}=\frac{xZ^2}{\gamma}-xD_{-2}.$$

Eliminating $U_{-2}$ from the first pair gives

$$3D_{-2}=\frac{4Z^2}\gamma+2Z^2-4xJ .$$

The last equation for $J$ gives $D_{-2}=Z^2/\gamma-J/x$. Substitution leads to

$$\frac{3Z^2}\gamma-\frac{3J}x=\frac{4Z^2}\gamma+2Z^2-4xJ,$$

or, after collecting $J$ and multiplying by $x$,

$$(4x^2-3)\,J=\frac{xZ^2(1+2\gamma)}{\gamma}. \tag{9}$$

Since $4x^2-3=1-4\gamma^2=-(2\gamma-1)(2\gamma+1)$, this is

$$J=-\frac{xZ^2}{\gamma(2\gamma-1)}=-\frac{Z^3}{c}\,\frac{1}{\gamma(2\gamma-1)},$$

in agreement with (6). The threshold is visible in (9): as $4x^2\to3$ the factor multiplying $J$ vanishes while the right-hand side stays positive, so $J\to-\infty$.

## What each derivation assumes

Both derivations rest on the coupling (3), a point charge, a point dipole and first order in $\boldsymbol\mu$. They differ in what they require of the electronic state.

The first needs $P$ and $Q$ at every radius. In return it shows where the integral is collected and why it diverges: the test $2\gamma-1>0$ concerns the convergence of an explicit integral, and above the threshold the integrand shows directly that the answer is infinite.

The second needs the eigenvalue as a function of $Z$, and the exponent at the origin to dispose of boundary terms. Its condition $2\gamma-1>0$ ensures both that the boundary terms vanish and that the moments at $s=-1$ exist. If the condition is ignored, the algebra still returns the finite negative value of (2) above $x_c$, because infinite terms have been discarded. The moment equations must therefore be accompanied by the convergence test.

The restriction to first order is essential to both. By power counting, a perturbation proportional to $r^{-2}$ acting on $r^\gamma$ produces a correction of order $r^{\gamma-1}$ in the radial functions. The second-order energy then has an integrand of order $r^{-2}r^\gamma r^{\gamma-1}=r^{2\gamma-3}$, which is not integrable for $\gamma<1$, that is, for every $0<x<1$; its coefficient vanishes as $x\to0$. No higher-order result is claimed for the point dipole.

The assumption of a point charge can be relaxed. Put the nuclear charge on a spherical shell and keep the dipole a point. From here on, $R$ denotes the radius of this shell, not the radial function used in (1). Inside the shell the potential is constant, so $P\sim r$ and $Q\sim r^2$ near the center, and $PQ/r^2\sim r$ is integrable for any $x$ considered here. The limit $R\to0$ then depends on $x$:

- Below $x_c$, the point result (2) returns.
- At $x_c$, the normalized point solution has $-PQ=2xZ^2re^{-2Zr}$. Its contribution to $F=-cJ/Z^3$ from outside the shell is $2\int_R e^{-2Zr}dr/r$, which grows as $2\ln(1/R)$.
- Above $x_c$, the integral of $r^{2\gamma-2}$ from $R$ outward grows as $R^{2\gamma-1}$.

The region $r\sim R$ does not alter these laws. There the potential dominates both $E$ and $2c^2$, so the solution depends on $r/R$ apart from an amplitude $R^\gamma$. Its contribution to $J$ scales as $R^{2\gamma-1}$, which is a constant at the threshold.

The numerical check solves the shell problem without using the closed wave function. At the threshold it finds a growth of 4.605 per decade of $R$, equal to $2\ln10$ at this precision. At $x=0.95$ it finds the growth exponent 0.3755, in agreement with $1-2\gamma$.

For a shell of radius $10^{-4}$ bohr (5.29 fm), $F$, still relative to the nonrelativistic point-nucleus value, is 1.79 at $Z=80$, against 1.97 for a point charge. At $Z=118$ it is 5.14, against 116.3. At $Z=120$, where the point integral is infinite, the shell gives 5.58. At high $Z$ these values depend on the charge model: a uniform sphere of the same rms radius gives 1.79, 5.18 and 5.64, and an rms radius of 6.2 fm gives 4.90 at $Z=118$. Giving the charge a radius is therefore enough to remove the divergence at $Z/c=\sqrt3/2$, even though the dipole is still a point. A strong but finite enhancement remains.

## Table of computed values

```
speed of light c = 137.035999 a.u.
angular factor of PQ sigma = -1.333333
critical Z/c = 0.866025, critical Z = 118.677
Point nucleus: Z, Z/c, gamma, F, share of integral r<0.01/Z
   1 0.00730 0.99997 1.00008 0.0198
  20 0.14595 0.98929 1.03294 0.0217
  40 0.29189 0.95645 1.14529 0.0288
  60 0.43784 0.89905 1.39365 0.0469
  80 0.58379 0.81191 1.97442 0.0965
 100 0.72974 0.68373 3.98021 0.2656
 110 0.80271 0.59637 8.69974 0.5097
 118 0.86109 0.50846 116.28373 0.9446
Shell with R = 1e-12/Z: Z, F(shell), F(formula)
  80 1.97442 1.97442
 100 3.97996 3.98021
(F-1)/(Z/c)^2 at Z/c = 0.05, numerical: 1.50533
same from 3/2 + (17/8)(Z/c)^2: 1.50531
(x_crit-x)F at x_crit-x = 1e-4: 0.57728
limit 1/sqrt(3) = 0.57735
At threshold: F(R=1e-8/Z) = 33.2627, F(1e-10/Z) = 42.4730
growth per decade of R = 4.60517
predicted 2 ln 10 = 4.60517
Z/c = 0.95, F at R = 1e-6, 1e-8, 1e-10 (1/Z):
  561.783, 3206.508, 18112.851
growth exponent = 0.3755, 1-2gamma = 0.3755
energy at R=1e-10/Z: -0.762050 Z^2 hartree
point-charge energy: -0.762050 Z^2 hartree
proton g factor = 5.585695, m_p = 1836.1527 electron masses
H 1s, nonrelativistic A/h = 1421.1595 MHz
H 1s, SI contact formula  = 1421.1595 MHz
H 1s, Dirac A/h = 1421.2731 MHz
Z=80, g_N=1, nonrelativistic A/h = 130.267 THz
Z=80, g_N=1, Dirac A/h = 257.203 THz
Charge shell R = 1.0e-04 bohr = 5.292 fm
Z, F(shell), value of the point formula
  80 1.7891 1.9744
 118 5.1391 116.2837
 120 5.5846 -60.5082
```
